\section*{Premises and conventions}

I consider a uniform ideal-gas mixture of species $j=1,\dots,n$ with amounts $N_j$, total $N=\sum_j N_j$ and mole fractions $x_j=N_j/N$. The temperature $T(t)$ and pressure $p(t)$ are prescribed. With standard pressure $p_0$ and standard molar Gibbs energy $g_j^0(T)$, the chemical potential is
\begin{equation}
\mu_j=g_j^0(T)+RT\ln\frac{x_jp}{p_0},\qquad G=\sum_jN_j\mu_j .
\label{eq:mu}
\end{equation}

The slow variables are $m<n$ linear constraints
\begin{equation}
C_i=\sum_j a_{ij}N_j,\qquad i=1,\dots,m ,
\label{eq:C}
\end{equation}
with linearly independent rows $a_{i\cdot}$. The conserved elements are among them, and every species contains at least one atom. I assume that the given $C_i$ are compatible with some composition in which all $N_j>0$.

Reaction $k$ has stoichiometric coefficients $\nu_{jk}$, positive for products, and a net rate $r_k$ in moles of extent per time for the whole gas. I call a reaction fast if it leaves every $C_i$ unchanged. Two closure premises complete the model:
\begin{enumerate}
\item The columns $\nu_{\cdot k}$ of the fast reactions span the null space of $a$. Otherwise they would conserve a further linear combination of the $N_j$, which I would have to add to the list of constraints.
\item At each instant the composition minimises $G$ at the current $T$, $p$ and $C_i$.
\end{enumerate}

\section*{Composition at the constrained minimum}

I first need $\partial G/\partial N_j$. Differentiating (\ref{eq:mu}) gives $\mu_j$ plus a term from the mole fractions:
\begin{equation}
\frac{\partial G}{\partial N_j}=\mu_j+RT\sum_l N_l\frac{\partial\ln x_l}{\partial N_j}
=\mu_j+RT\left(1-\sum_l\frac{N_l}{N}\right)=\mu_j .
\end{equation}
Here I used $\ln x_l=\ln N_l-\ln N$.

I attach a dimensionless multiplier $\gamma_i$ to each constraint and make
\begin{equation}
\Lambda=\frac{G}{RT}+\sum_i\gamma_i\left(\sum_ja_{ij}N_j-C_i\right)
\end{equation}
stationary in every $N_j$. The condition is
\begin{equation}
\frac{\mu_j}{RT}+\sum_ia_{ij}\gamma_i=0 .
\label{eq:stat}
\end{equation}
Inserting (\ref{eq:mu}) and solving for the mole fraction,
\begin{equation}
x_j=\frac{p_0}{p}\exp\left(-\frac{g_j^0}{RT}-\sum_ia_{ij}\gamma_i\right).
\label{eq:x}
\end{equation}
The unknowns are the $m$ potentials $\gamma_i$ and the total $N$. They are fixed by the $m$ constraints $C_i=N\sum_ja_{ij}x_j$ together with $\sum_jx_j=1$.

I still have to show that this stationary point is the minimum. For a displacement $\delta N_j$ the second variation is
\begin{equation}
\frac{\delta^2G}{RT}=\sum_j\frac{(\delta N_j)^2}{N_j}-\frac{1}{N}\left(\sum_j\delta N_j\right)^2\ge0
\label{eq:hess}
\end{equation}
by the Cauchy--Schwarz inequality. Equality requires $\delta N_j=\lambda N_j$ for all $j$. An allowed displacement also obeys $\sum_ja_{ij}\delta N_j=0$, so that $\lambda C_i=0$. The element totals are not all zero, hence $\lambda=0$. Thus $G$ is strictly convex along all allowed directions, and it has at most one minimum.

A minimum exists because the element totals bound the allowed set. It cannot lie where some $N_j=0$: stepping from there towards an all-positive composition by a fraction $\epsilon$ adds terms proportional to $\epsilon\ln\epsilon$, whose slope tends to $-\infty$ as $\epsilon\to0$, while the other terms have finite slope. So the minimum has all $N_j>0$ and satisfies (\ref{eq:x}).

\section*{Evolution of the constraints}

The species balance of the closed gas is $dN_j/dt=\sum_k\nu_{jk}r_k$. I multiply by $a_{ij}$ and sum over $j$:
\begin{equation}
\frac{dC_i}{dt}=\sum_k(a\nu)_{ik}\,r_k,\qquad (a\nu)_{ik}=\sum_ja_{ij}\nu_{jk}.
\label{eq:Cdot}
\end{equation}
A fast reaction has $(a\nu)_{ik}=0$ for every $i$, so its rate drops out.

The same matrix fixes the reaction Gibbs energies. From (\ref{eq:stat}),
\begin{equation}
\Delta_k\equiv\sum_j\nu_{jk}\mu_j=-RT\sum_i\gamma_i(a\nu)_{ik}.
\label{eq:aff}
\end{equation}
For a fast reaction this gives $\Delta_k=0$: it is equilibrated in the constrained state.

For the slow reactions I take mass-action kinetics with concentrations $c_j=x_jp/RT$ and rate coefficients in the ratio $k_k^{f}/k_k^{r}=K_{c,k}$, where
\begin{equation}
K_{c,k}=\prod_j\left(\frac{p_0}{RT}\right)^{\nu_{jk}}\exp\left(-\frac{1}{RT}\sum_j\nu_{jk}g_j^0\right).
\end{equation}
Equation (\ref{eq:mu}) then reads $\prod_jc_j^{\nu_{jk}}=K_{c,k}\,e^{\Delta_k/RT}$. The left side times $k_k^{r}/k_k^{f}$ is the ratio of backward to forward rate, so
\begin{equation}
r_k=r_k^{f}\left(1-e^{\Delta_k/RT}\right).
\label{eq:net}
\end{equation}
The closed model therefore needs rate coefficients for reactions with some $(a\nu)_{ik}\ne0$ and none for the fast ones. The condition $\Delta_k=0$ does not say that a fast reaction has no net flux. As the $C_i$, $T$ and $p$ move, the amounts $N_j$ shift, and the fast reactions supply whatever part of $dN_j/dt=\sum_k\nu_{jk}r_k$ the slow ones leave open.

\section*{Equations for the potentials}

Instead of solving the constraints anew at each instant, I can advance the $\gamma_i$ directly. With the molar enthalpy $h_j$, the Gibbs--Helmholtz relation is $d(-g_j^0/RT)/dT=h_j/RT^2$. Differentiating $N_j=Nx_j$ with (\ref{eq:x}), and writing $L=d\ln N/dt$ and dots for time derivatives,
\begin{equation}
\dot N_j=N_j\left(L-\frac{\dot p}{p}+\frac{h_j\dot T}{RT^2}-\sum_la_{lj}\dot\gamma_l\right).
\end{equation}
I define the averages
\begin{equation}
S_{il}=\sum_jx_ja_{ij}a_{lj},\quad
\bar a_i=\sum_jx_ja_{ij},\quad
\eta_i=\sum_jx_ja_{ij}\frac{h_j}{RT^2},\quad
\eta_0=\sum_jx_j\frac{h_j}{RT^2}.
\end{equation}
Multiplying $\dot N_j$ by $a_{ij}/N$, summing and using (\ref{eq:Cdot}) gives the first line below. The derivative of $\sum_jx_j=1$ gives the second:
\begin{equation}
\begin{aligned}
\sum_lS_{il}\dot\gamma_l-\bar a_iL&=\eta_i\dot T-\bar a_i\frac{\dot p}{p}-\frac1N\sum_k(a\nu)_{ik}r_k,\\
\sum_l\bar a_l\dot\gamma_l&=\eta_0\dot T-\frac{\dot p}{p}.
\end{aligned}
\label{eq:gdot}
\end{equation}
These are $m+1$ linear equations for $m+1$ rates. To see that they have one solution, I set the right sides to zero and write $w_j=\sum_la_{lj}\dot\gamma_l$. Multiplying the first line by $\dot\gamma_i$ and summing gives $\sum_jx_jw_j^2=L\sum_jx_jw_j$, which vanishes by the second line. Hence all $w_j=0$, and independence of the rows gives $\dot\gamma_l=0$. Then $\bar a_iL=0$, and since some $\bar a_i=C_i/N$ is nonzero, $L=0$.

\section*{The H--O pool with a total-moles constraint}

My system is a model of the neutral gas downstream of a steam plasma source for wafer oxidation. The species are H, O, OH, H$_2$, O$_2$ and H$_2$O, in this order. The constraints are the hydrogen atoms $E_{\rm H}$, the oxygen atoms $E_{\rm O}$ and the total moles $M=N$:
\begin{equation}
a=\begin{pmatrix}1&0&1&2&0&2\\0&1&1&0&2&1\\1&1&1&1&1&1\end{pmatrix}.
\end{equation}
The model mechanism has three exchange steps and one three-body step with collision partner X, which stands for any species of the gas:
\begin{equation}
\begin{aligned}
{\rm H+O_2}&\rightleftharpoons{\rm OH+O},&\quad {\rm O+H_2}&\rightleftharpoons{\rm OH+H},\\
{\rm OH+H_2}&\rightleftharpoons{\rm H_2O+H},&\quad {\rm H+OH+X}&\rightleftharpoons{\rm H_2O+X}.
\end{aligned}
\end{equation}
The exchange steps keep the number of molecules, so their columns of $a\nu$ vanish. They are independent, because O$_2$ occurs in the first alone and H$_2$O in the third alone. Since $n-m=3$, they span the null space of $a$, as premise 1 demands.

The recombination step has $(a\nu)_{Mk}=-1$ and zeros for the elements. Equation (\ref{eq:aff}) gives $\Delta=RT\gamma_M$. With $c=p/RT$, volume $V=M/c$ and forward rate $Vk_3c_{\rm H}c_{\rm OH}c$, equations (\ref{eq:Cdot}) and (\ref{eq:net}) become
\begin{equation}
\frac{d\ln M}{dt}=-k_3c^2x_{\rm H}x_{\rm OH}\left(1-e^{\gamma_M}\right).
\label{eq:Mdot}
\end{equation}
A single rate coefficient $k_3$ drives the whole pool. Recombination proceeds while $\gamma_M<0$ and stops at $\gamma_M=0$, where (\ref{eq:x}) is the equilibrium with the elements as sole constraints.

To solve for the composition, I note that adding $\lambda_{\rm H}a_{{\rm H}j}+\lambda_{\rm O}a_{{\rm O}j}$ to $g_j^0$ merely shifts $\gamma_{\rm H}$ and $\gamma_{\rm O}$. I may thus set $g^0=0$ for H$_2$ and O$_2$ at each temperature. With $b_j=e^{-g_j^0/RT}$, $u=e^{-\gamma_{\rm H}}$ and $v=e^{-\gamma_{\rm O}}$,
\begin{equation}
x_j=\frac{b_ju^{a_{{\rm H}j}}v^{a_{{\rm O}j}}}{z},\quad
z=\sum_jb_ju^{a_{{\rm H}j}}v^{a_{{\rm O}j}},\quad
\gamma_M=\ln\frac{p_0z}{p}.
\end{equation}
Pure steam has $E_{\rm H}=2E_{\rm O}$. The H$_2$O terms cancel from this condition and leave
\begin{equation}
4v^2+(2b_{\rm O}+b_{\rm OH}u)v-(b_{\rm H}u+2u^2)=0 ,
\end{equation}
whose positive root gives $v(u)$. The remaining unknown $\gamma_{\rm H}$ follows from the moles of gas per mole of oxygen atoms,
\begin{equation}
\theta=\frac{M}{E_{\rm O}}=\frac{z}{b_{\rm O}v+b_{\rm OH}uv+2v^2+b_{\rm H_2O}u^2v}.
\label{eq:theta}
\end{equation}

\section*{Numerical illustration}

I assume $g_j^0=h_j-Ts_j$ with constant $h_j$ and $s_j$, both relative to H$_2$ and O$_2$, and these assumed values:
\begin{center}
\begin{tabular}{lcccc}
 & H & O & OH & H$_2$O\\
$h_j$ (kJ/mol) & 225 & 255 & 40 & −250\\
$s_j$ (J/(mol K)) & 60 & 65 & 15 & −60
\end{tabular}
\end{center}
The rate coefficient is assumed to be $k_3=$ 10⁴ m$^6$ mol$^{-2}$ s$^{-1}$. The pressure is 10 kPa throughout, and $p_0$ is 100 kPa.

The steam starts in full equilibrium at 2600 K, where $\gamma_M=0$ gives $\theta=$ 1.141. I then let it cool to 1800 K so quickly that, by premise, no three-body recombination occurs, while the exchange steps stay equilibrated. So $\theta$ keeps its value, and (\ref{eq:theta}) at the new temperature fixes $\gamma_{\rm H}$. The mole fractions are:
\begin{center}
\begin{tabular}{lccc}
 & start, 2600 K & fixed $M$, 1800 K & full equilibrium, 1800 K\\
H & 0.0463 & 0.0694 & 9.06 × 10⁻⁵\\
O & 0.0132 & 0.0123 & 1.47 × 10⁻⁵\\
OH & 0.0756 & 0.0344 & 0.00140\\
H$_2$ & 0.127 & 0.113 & 0.00506\\
O$_2$ & 0.0494 & 0.0593 & 0.00220\\
H$_2$O & 0.689 & 0.711 & 0.991
\end{tabular}
\end{center}
In this model, cooling at fixed $M$ lowers the OH fraction but raises that of H: the exchange steps redistribute the radicals without removing the surplus molecules.

The potential of the moles constraint is now $\gamma_M=$ −10.2, so recombination runs forward. Equation (\ref{eq:Mdot}) gives an initial decay rate $-d\ln M/dt=$ 10.7 s$^{-1}$.

Finally I hold the gas at 1800 K and ask when the excess of $\theta$ over its equilibrium value $\theta_{\rm e}=$ 1.0030 has halved. At fixed $T$, $p$ and elements, each attainable $M$ has one minimiser and hence one $\gamma_{\rm H}$, while each $\gamma_{\rm H}$ fixes $\theta$. The continuous function $\theta(\gamma_{\rm H})$ is therefore monotonic, and I can integrate (\ref{eq:Mdot}) over $\gamma_{\rm H}$ from its halfway value $\gamma_{\rm h}$ to its initial value $\gamma_{\rm i}$:
\begin{equation}
t_{1/2}=\frac{1}{k_3c^2}\int_{\gamma_{\rm h}}^{\gamma_{\rm i}}
\frac{d\theta/d\gamma_{\rm H}}{\theta\,x_{\rm H}x_{\rm OH}\,(1-e^{\gamma_M})}\,d\gamma_{\rm H}.
\end{equation}
With $\gamma_{\rm h}=$ 6.76 and $\gamma_{\rm i}=$ 7.33, the half-time of the excess moles in the model gas is 11.4 ms.